**Populations of a tunneling-driven quantum spin: detailed balance and conservation**

The program computes level populations and current for a spin S coupled to a tip of polarization P and an unpolarized substrate, using golden-rule rates with exchange couplings j_T and j_S and potential-scattering ratio w. It asserts that these rates agree with an explicit electron-spin product space and energy quadrature, and that they obey local detailed balance at finite bias. At zero bias it asserts Boltzmann populations and vanishing current, and shows that one electron direction alone misses the Boltzmann ratio by (1+P)/(1−P) = 1.857. Conservation is tested by comparing summed gains with losses from an operator function of the Hamiltonian; the largest relative mismatch is 1.4 × 10⁻¹⁴ at 8 mV. Further assertions cover the axial inversion bias at two temperatures, the high-bias conductance of each state, and a stochastic simulation that counts electrons. For the manganese-like example, mean Sz rises from −2.50 at zero bias to 0.45 at 8 mV and crosses zero at 5.72 mV. The output also gives rough scales for effects outside the model; the largest are the tip exchange field and Kondo corrections, while the ratio of level width to kT overstates how much the memory of the leads changes the populations at 8 mV.

## Program and output

```python
"""
Current-driven populations of a quantum spin from inelastic tunnelling rates.

Result under test: a spin S exchanging electrons with a polarised tip (T) and a
substrate (S) through the amplitude w + sigma.S obeys a master equation whose
stationary state is Boltzmann at zero bias, and which conserves probability at
any bias.  For an electron going from lead a to lead b and a spin going m -> n
    R = (2 pi/hbar) (j_a j_b/4) W zeta(mu_a - mu_b - (E_n - E_m)),
    zeta(x) = x/(1 - exp(-x/kT)),
W: squared matrix elements weighted by the lead polarisations,
j: exchange times density of states per spin, w: potential scattering ratio.
Energies in meV, times in ps, bias V = (mu_T - mu_S)/e in mV, currents in nA.
"""
import bisect
from types import SimpleNamespace
import numpy as np
from numpy.polynomial import chebyshev
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import expit

HBAR = const.hbar / const.e * 1e15          # meV ps
KB = const.k / const.e * 1e3                # meV/K
MUB = const.value("Bohr magneton in eV/T") * 1e3
GOLDEN = 2 * np.pi / HBAR
NA = const.e * 1e21                         # nA for one electron per ps

# Inputs: rough typical values for a Mn atom on a thin insulating layer
SPIN, G_FACTOR = 2.5, 2.0
D_AXIAL, E_RHOMBIC = -0.04, 0.007           # meV
FIELD, TEMP = 3.0, 1.0                      # T, K
J_SUB, W_POT, POL_TIP = 0.02, 2.0, 0.3
G_SET = 0.5                                 # microsiemens = nA/mV
V_WRITE, V_READ = 8.0, 1.0                  # mV
SS1 = SPIN * (SPIN + 1)
J_TIP = G_SET / (NA * GOLDEN * J_SUB / 4 * 2 * (W_POT**2 + SS1))

M_VALUES = np.arange(-SPIN, SPIN + 1)
DIM = len(M_VALUES)
SZ = np.diag(M_VALUES)
SP = np.diag(np.sqrt(SS1 - M_VALUES[:-1] * (M_VALUES[:-1] + 1)), -1)
SM = SP.T
PAIRS = ("TS", "ST", "SS", "TT")

# Electron-spin product space, electron order (up, down)
PAULI = [np.array([[0, 1], [1, 0]]), np.array([[0, -1j], [1j, 0]]),
         np.diag([1, -1])]
SPIN_XYZ = [(SP + SM) / 2, (SP - SM) / 2j, SZ]
AMPLITUDE = np.real(W_POT * np.eye(2 * DIM)
                    + sum(np.kron(p, s) for p, s in zip(PAULI, SPIN_XYZ)))


def block(out, inc):
    """Spin operator for electron spin inc -> out (0 up, 1 down)."""
    return AMPLITUDE[out*DIM:(out+1)*DIM, inc*DIM:(inc+1)*DIM]


def make_model(rhombic=E_RHOMBIC, pol=POL_TIP, temp=TEMP, field=FIELD):
    ham = (D_AXIAL * SZ @ SZ + rhombic / 2 * (SP @ SP + SM @ SM)
           + G_FACTOR * MUB * field * SZ)
    levels, states = np.linalg.eigh(ham)
    return SimpleNamespace(ham=ham, levels=levels, states=states,
                           gap=levels[:, None] - levels[None, :],
                           kT=KB * temp, pol={"T": pol, "S": 0.0},
                           j={"T": J_TIP, "S": J_SUB},
                           sz=states.T @ SZ @ states)


def zeta(x, kT):
    x = np.asarray(x, float)
    y = np.clip(x / kT, -600, 600)
    small = np.abs(y) < 1e-6
    safe = np.where(small, 1.0, y)
    return np.where(small, kT + x / 2, x / -np.expm1(-safe))


def drive(pair, bias):
    mu = {"T": bias, "S": 0.0}
    return mu[pair[0]] - mu[pair[1]]


def channel_rates(mod, bias):
    """Rates R[n, m] for m -> n, elastic n = m included, per electron path."""
    raising = mod.states.T @ SP @ mod.states
    unit = np.eye(DIM)
    rates = {}
    for pair in PAIRS:
        a, b = pair
        pa, pb = mod.pol[a], mod.pol[b]
        weight = ((1+pa)*(1+pb)*(W_POT*unit + mod.sz)**2
                  + (1-pa)*(1-pb)*(W_POT*unit - mod.sz)**2
                  + (1+pa)*(1-pb)*raising**2 + (1-pa)*(1+pb)*raising.T**2)
        rates[pair] = (GOLDEN * mod.j[a] * mod.j[b] / 4 * weight
                       * zeta(drive(pair, bias) - mod.gap, mod.kT))
    return rates


def generator(rates):
    gain = sum(rates.values())
    gain = gain - np.diag(np.diag(gain))
    return gain - np.diag(gain.sum(axis=0))


def stationary(gen):
    system = gen.copy()
    system[0] = 1.0
    return np.linalg.solve(system, np.eye(DIM)[0])


def state_currents(rates):
    return NA * (rates["TS"] - rates["ST"]).sum(axis=0)


def solve_bias(mod, bias):
    rates = channel_rates(mod, bias)
    pop = stationary(generator(rates))
    return pop, np.diag(mod.sz) @ pop, state_currents(rates) @ pop


def lead_weight(mod, pair, out, inc):
    a, b = pair
    sign = (1, -1)
    return (GOLDEN * mod.j[a] * mod.j[b] / 4 * (1 + sign[inc]*mod.pol[a])
            * (1 + sign[out]*mod.pol[b]))


model = make_model()
axial = make_model(rhombic=0.0)
kT = model.kT

# --- rates from the definition: product space and energy quadrature ---------
V_TEST = 1.2
grid = np.linspace(-20, 20, 4001)
step = grid[1] - grid[0]
formula = channel_rates(model, V_TEST)
direct = {}
for pair in PAIRS:
    mu_a = V_TEST if pair[0] == "T" else 0.0
    mu_b = V_TEST if pair[1] == "T" else 0.0
    filled = expit(-(grid - mu_a) / kT)
    empty = expit((grid - model.gap[:, :, None] - mu_b) / kT)
    integral = (filled * empty).sum(axis=2) * step
    direct[pair] = sum(
        lead_weight(model, pair, o, i) * integral
        * (model.states.T @ block(o, i) @ model.states)**2
        for o in (0, 1) for i in (0, 1))
    assert np.allclose(direct[pair], formula[pair], rtol=1e-6, atol=0)

# --- local detailed balance on the directly computed rates ------------------
ratio = direct["TS"] / direct["ST"].T
assert np.allclose(ratio, np.exp((V_TEST - model.gap) / kT), rtol=1e-6, atol=0)

# --- zero bias: Boltzmann populations, no current, despite polarised tip ----
boltzmann = np.exp(-(model.levels - model.levels[0]) / kT)
boltzmann /= boltzmann.sum()
pop_zero, sz_zero, current_zero = solve_bias(model, 0.0)
assert np.allclose(pop_zero, boltzmann, rtol=1e-5, atol=1e-12)
assert abs(current_zero) < 1e-10
one_way = channel_rates(axial, 0.0)["TS"]
mismatch = one_way[1, 0] / one_way[0, 1] * np.exp(axial.gap[1, 0] / kT)
assert abs(mismatch - (1 + POL_TIP) / (1 - POL_TIP)) < 1e-9


# --- conservation: loss as an operator function, no final states named ------
def loss_from_operator(mod, bias):
    half = np.abs(mod.ham).sum(axis=1).max()
    scaled = mod.ham / half
    cheb = [np.eye(DIM), scaled]
    while len(cheb) < 101:
        cheb.append(2 * scaled @ cheb[-1] - cheb[-2])
    loss = np.zeros(DIM)
    for m in range(DIM):
        for pair in PAIRS:
            coef = chebyshev.chebinterpolate(
                lambda x: zeta(drive(pair, bias) - half*x + mod.levels[m],
                               mod.kT), 100)
            func = sum(c * t for c, t in zip(coef, cheb))
            for o in (0, 1):
                for i in (0, 1):
                    vec = block(o, i) @ mod.states[:, m]
                    loss[m] += lead_weight(mod, pair, o, i) * vec @ func @ vec
    return loss


write_rates = channel_rates(model, V_WRITE)
write_total = sum(write_rates.values())
loss = loss_from_operator(model, V_WRITE)
leak = np.max(np.abs(write_total.sum(axis=0) - loss) / loss)
assert leak < 1e-9
gen_write = generator(write_rates)
gen_indep = write_total - np.diag(loss)     # gains and losses by separate roads
PULSES = (200.0, 1000.0, 5000.0)
path = solve_ivp(lambda t, p: gen_indep @ p, (0, PULSES[-1]), boltzmann,
                 method="LSODA", t_eval=PULSES, rtol=1e-9, atol=1e-12)
assert path.success
pulse_pop = [expm(gen_write * t) @ boltzmann for t in PULSES]
drift = np.max(np.abs(path.y.sum(axis=0) - 1))
assert drift < 1e-7
assert np.allclose(path.y.T, pulse_pop, atol=1e-6)

# --- rung inversion bias, exact for the axial spin at any temperature -------
bracket = 2 + J_SUB / J_TIP + (1 - POL_TIP**2) * J_TIP / J_SUB
rung_bias = np.diff(axial.levels) * bracket / (2 * POL_TIP)
for temp in (TEMP, 4.0):
    trial = make_model(rhombic=0.0, temp=temp)
    for k, bias in enumerate(rung_bias):
        pop = solve_bias(trial, bias)[0]
        assert abs(pop[k + 1] / pop[k] - 1) < 1e-8
for bias in (-50.0, 5.0, 50.0):
    assert np.all(np.diff(solve_bias(make_model(0.0, pol=0.0), bias)[0]) < 0)

# --- state-resolved conductance at high bias --------------------------------
for sign in (1, -1):
    slope = (state_currents(channel_rates(axial, sign * 30.0))
             - state_currents(channel_rates(axial, sign * 20.0))) / (sign * 10)
    expected = G_SET * (1 + POL_TIP * M_VALUES * (2*W_POT - sign)
                        / (W_POT**2 + SS1))
    assert np.allclose(slope, expected, rtol=1e-8)

# --- stochastic simulation with electron counting ---------------------------
pop_write, sz_write, current_write = solve_bias(model, V_WRITE)
quiet = write_rates["SS"] + write_rates["TT"]
quiet = quiet - np.diag(np.diag(quiet))
tables = [np.cumsum(np.concatenate([write_rates["TS"][:, m],
                                    write_rates["ST"][:, m], quiet[:, m]]))
          .tolist() for m in range(DIM)]
rng = np.random.default_rng(7)
BATCHES, EVENTS = 40, 10000
samples, state = [], 0
for _ in range(BATCHES):
    picks = rng.random(EVENTS).tolist()
    waits = rng.exponential(size=EVENTS).tolist()
    dwell, charge = [0.0] * DIM, 0
    for pick, wait in zip(picks, waits):
        table = tables[state]
        dwell[state] += wait / table[-1]
        event = min(bisect.bisect(table, pick * table[-1]), 3 * DIM - 1)
        charge += (1, -1, 0)[event // DIM]
        state = event % DIM
    duration = sum(dwell)
    samples.append([d / duration for d in dwell] + [NA * charge / duration])
samples = np.array(samples)
mc_mean = samples.mean(axis=0)
mc_error = samples.std(axis=0, ddof=1) / np.sqrt(BATCHES)
assert np.all(np.abs(mc_mean - np.append(pop_write, current_write))
              < 5 * mc_error)


# --- neglected coherences: nonsecular Redfield equation, no level shifts ----
def redfield_populations(mod, bias):
    unit = np.eye(DIM)
    ham = np.diag(mod.levels)
    sup = -1j / HBAR * (np.kron(ham, unit) - np.kron(unit, ham))
    for pair in PAIRS:
        spectrum = zeta(drive(pair, bias) - mod.gap, mod.kT)
        for o in (0, 1):
            for i in (0, 1):
                a = mod.states.T @ block(o, i) @ mod.states
                b = a * spectrum
                sup = sup + lead_weight(mod, pair, o, i) / 2 * (
                    np.kron(b, a) + np.kron(a, b)
                    - np.kron(a.T @ b, unit) - np.kron(unit, (b.T @ a).T))
    sup[0] = unit.ravel()
    rho = np.linalg.solve(sup, np.eye(DIM * DIM)[0]).reshape(DIM, DIM)
    return np.real(np.diag(rho))


coherence_shift = np.max(np.abs(redfield_populations(model, V_WRITE)
                                - pop_write))
assert coherence_shift < 0.01

# --- derived numbers for the example ----------------------------------------
v_zero_spin = brentq(lambda v: solve_bias(model, v)[1], 1.0, 15.0)
gen_zero = generator(channel_rates(model, 0.0))


def slowest_time(gen):
    return 1 / np.sort(-np.linalg.eigvals(gen).real)[1]


read_currents = state_currents(channel_rates(model, V_READ))
gen_read = generator(channel_rates(model, V_READ))
width = HBAR * np.max(-np.diag(gen_write))
BAND, HYPERFINE, NUCLEAR_SPIN = 1000.0, 0.001, 2.5   # meV, meV, rough scales
exchange_static = J_TIP * POL_TIP * BAND
exchange_bias = J_TIP * POL_TIP * V_WRITE


def row(values, digits=4):
    return " ".join(f"{v:.{digits}f}" for v in values)


print(f"S = {SPIN}, g = {G_FACTOR}, D = {D_AXIAL} meV, E = {E_RHOMBIC} meV")
print(f"total field = {FIELD} T, T = {TEMP} K, kT = {kT:.4f} meV")
print(f"tip polarisation = {POL_TIP}, w = {W_POT}, j_sub = {J_SUB}")
print(f"junction conductance = {G_SET} uS, derived j_tip = {J_TIP:.6f}")
print("levels (meV):", row(model.levels))
print("mean Sz of levels:", row(np.diag(model.sz)))
print("zero-bias populations:", " ".join(f"{p:.3e}" for p in pop_zero))
print("Boltzmann populations:", " ".join(f"{p:.3e}" for p in boltzmann))
print(f"one-way rate ratio over Boltzmann factor = {mismatch:.4f}")
print("bias (mV) | mean Sz | p lowest | p highest | current (nA)")
for bias in (-8.0, -4.0, -2.0, 0.0, 2.0, 4.0, 8.0):
    p, s, cur = solve_bias(model, bias)
    print(f"{bias:5.1f} | {s:8.4f} | {p[0]:.4f} | {p[-1]:.4f} | {cur + 0.0:8.4f}")
print(f"populations at {V_WRITE} mV:", row(pop_write))
print("simulated populations:", row(mc_mean[:-1]))
print("their standard errors:", row(mc_error[:-1]))
print(f"simulated current = {mc_mean[-1]:.4f} +- {mc_error[-1]:.4f} nA")
print(f"largest relative gain-loss mismatch = {leak:.1e}")
print(f"largest drift of total probability = {drift:.1e}")
print("axial rung gaps (meV):", row(np.diff(axial.levels)))
print(f"bracket in rung inversion bias = {bracket:.4f}")
print("axial rung inversion biases (mV):", row(rung_bias, 3))
print(f"bias of zero mean Sz, full model = {v_zero_spin:.3f} mV")
for t, p in zip(PULSES, pulse_pop):
    print(f"write pulse {t/1000:.1f} ns: mean Sz = {np.diag(model.sz) @ p:.4f}")
print(f"slowest relaxation time at 0 mV = {slowest_time(gen_zero):.1f} ps")
print(f"slowest relaxation time at {V_WRITE} mV = "
      f"{slowest_time(gen_write):.1f} ps")
print(f"read current at {V_READ} mV, lowest level = {read_currents[0]:.4f} nA")
print(f"read current at {V_READ} mV, highest level = "
      f"{read_currents[-1]:.4f} nA")
print(f"highest-level lifetime at {V_READ} mV = {-1/gen_read[-1, -1]:.1f} ps")
print(f"highest-level lifetime at 0 mV = {-1/gen_zero[-1, -1]:.1f} ps")
print("Neglected effects at the write bias:")
print(f"population change from coherences = {coherence_shift:.2e}")
print(f"largest level width = {width:.5f} meV")
print(f"width / smallest gap = {width/np.min(np.diff(model.levels)):.4f}")
print(f"width / kT (lead memory) = {width/kT:.4f}")
print(f"Kondo log, kT to eV: {2*J_SUB*np.log(V_WRITE/kT):.3f} of a rate if cut off at kT, less if cut off at the level gap")
print(f"Kondo log, kT to 1 eV: {2*J_SUB*np.log(BAND/kT):.3f} of a rate if cut off at kT, less if cut off at the level gap")
print(f"static tip exchange, 1 eV band = {exchange_static:.3f} meV = "
      f"{exchange_static/(G_FACTOR*MUB):.2f} T")
print(f"bias-dependent tip exchange, band edge fixed = {exchange_bias:.5f} meV")
print(f"mean Sz at {V_WRITE} mV if field is 1 T higher = "
      f"{solve_bias(make_model(field=FIELD + 1), V_WRITE)[1]:.4f}")
print(f"hyperfine shift (rough 1 ueV coupling) / smallest gap = "
      f"{HYPERFINE*NUCLEAR_SPIN/np.min(np.diff(model.levels)):.4f}")
print(f"eV / charge excitation energy (rough 1 eV) = {V_WRITE/BAND:.4f}")
print("success")
```

It prints:

```
S = 2.5, g = 2.0, D = -0.04 meV, E = 0.007 meV
total field = 3.0 T, T = 1.0 K, kT = 0.0862 meV
tip polarisation = 0.3, w = 2.0, j_sub = 0.02
junction conductance = 0.5 uS, derived j_tip = 0.002564
levels (meV): -1.1188 -0.6121 -0.1846 0.1637 0.4324 0.6193
mean Sz of levels: -2.4989 -1.4971 -0.4965 0.5018 1.4954 2.4953
zero-bias populations: 9.972e-01 2.787e-03 1.952e-05 3.430e-07 1.518e-08 1.734e-09
Boltzmann populations: 9.972e-01 2.787e-03 1.952e-05 3.430e-07 1.518e-08 1.734e-09
one-way rate ratio over Boltzmann factor = 1.8571
bias (mV) | mean Sz | p lowest | p highest | current (nA)
 -8.0 |  -1.9199 | 0.6397 | 0.0066 |  -3.0842
 -4.0 |  -2.1308 | 0.7408 | 0.0023 |  -1.4793
 -2.0 |  -2.3131 | 0.8494 | 0.0004 |  -0.7016
  0.0 |  -2.4960 | 0.9972 | 0.0000 |  -0.0000
  2.0 |  -1.7921 | 0.6190 | 0.0202 |   0.8196
  4.0 |  -0.6237 | 0.3129 | 0.1216 |   1.8775
  8.0 |   0.4544 | 0.1289 | 0.2669 |   4.1118
populations at 8.0 mV: 0.1289 0.1257 0.1329 0.1530 0.1925 0.2669
simulated populations: 0.1277 0.1248 0.1346 0.1530 0.1911 0.2688
their standard errors: 0.0019 0.0013 0.0011 0.0011 0.0015 0.0027
simulated current = 4.1200 +- 0.0079 nA
largest relative gain-loss mismatch = 1.4e-14
largest drift of total probability = 4.8e-13
axial rung gaps (meV): 0.5073 0.4273 0.3473 0.2673 0.1873
bracket in rung inversion bias = 9.9167
axial rung inversion biases (mV): 8.385 7.062 5.740 4.418 3.096
bias of zero mean Sz, full model = 5.721 mV
write pulse 0.2 ns: mean Sz = -1.5238
write pulse 1.0 ns: mean Sz = 0.0616
write pulse 5.0 ns: mean Sz = 0.4543
slowest relaxation time at 0 mV = 847.5 ps
slowest relaxation time at 8.0 mV = 492.1 ps
read current at 1.0 mV, lowest level = 0.3473 nA
read current at 1.0 mV, highest level = 0.6012 nA
highest-level lifetime at 1.0 mV = 643.5 ps
highest-level lifetime at 0 mV = 769.5 ps
Neglected effects at the write bias:
population change from coherences = 5.31e-07
largest level width = 0.01325 meV
width / smallest gap = 0.0709
width / kT (lead memory) = 0.1538
Kondo log, kT to eV: 0.181 of a rate if cut off at kT, less if cut off at the level gap
Kondo log, kT to 1 eV: 0.374 of a rate if cut off at kT, less if cut off at the level gap
static tip exchange, 1 eV band = 0.769 meV = 6.64 T
bias-dependent tip exchange, band edge fixed = 0.00615 meV
mean Sz at 8.0 mV if field is 1 T higher = 0.0723
hyperfine shift (rough 1 ueV coupling) / smallest gap = 0.0134
eV / charge excitation energy (rough 1 eV) = 0.0080
success
```
